# Counterpoise interaction energy is not the binding energy: BF3 with ammonia

**The argument under review**

The argument concerns the adduct F₃B–NH₃, formed from boron trifluoride, a boron source gas, and ammonia. It takes the relaxed structure of the adduct, computes the energies of the two molecules in the shapes they have there, and applies the counterpoise correction. The result, $-1.747$ eV, is reported as the binding energy. The reasoning is that counterpoise removes the spurious attraction caused by a finite basis, so that what remains must be the energy needed to separate the molecules. From this number the argument concludes that the adduct is stable in a dilute gas far above room temperature.

The number is a correct interaction energy at its level of theory, Hartree–Fock with the 6-31G* basis. The question is whether separating the adduct into free BF₃ and free NH₃ costs that much energy.

**Two different reference states**

Call BF₃ molecule A and NH₃ molecule B, both in their closed-shell ground states. Let $E_X^{\beta}(g)$ be the electronic energy of system $X$, including nuclear repulsion, in basis $\beta$ at geometry $g$. The bases are $a$ (functions on A), $b$ (functions on B) and $ab$ (both sets). Geometry $c$ is the one found in the complex, and $r$ is the relaxed geometry of an isolated molecule. A negative energy of association means attraction.

The counterpoise-corrected interaction energy is

$$
E_{\rm int}=E_{AB}^{ab}(c)-E_A^{ab}(c)-E_B^{ab}(c). \tag{1}
$$

Each molecule is computed with the partner's basis functions present but without the partner's nuclei and electrons. Every term is taken at $c$. Equation (1) therefore answers this question: by how much does the energy change when two molecules *already held in their final shapes* are brought together?

Free molecules do not have those shapes. Bringing them there costs the deformation energy

$$
E_{\rm def}=\left[E_A^{a}(c)-E_A^{a}(r)\right]+\left[E_B^{b}(c)-E_B^{b}(r)\right]. \tag{2}
$$

Each bracket compares one molecule with itself in one basis. Since $r$ is the minimum of the isolated molecule's energy, no other geometry lies lower, and each bracket is non-negative. This holds if $r$ was relaxed at the same level of theory as the energies being subtracted.

Association can now be carried out in two stages: deform the free molecules, then join them. The energies add:

$$
E_{\rm bind}=E_{\rm int}+E_{\rm def},\qquad D_e=-E_{\rm bind}. \tag{3}
$$

Here $D_e$ is the electronic dissociation energy, before zero-point and thermal terms. The argument has supplied the second stage and omitted the first.

**What counterpoise does correct**

It remains to show that the omitted term is not hidden in the counterpoise correction. Without that correction, the binding energy is

$$
E_{\rm bind}^{\rm unc}=E_{AB}^{ab}(c)-E_A^{a}(r)-E_B^{b}(r). \tag{4}
$$

Add and subtract $E_A^a(c)+E_B^b(c)$, so that the shape change is separated from the joining:

$$
E_{\rm bind}^{\rm unc}
=\underbrace{E_{AB}^{ab}(c)-E_A^a(c)-E_B^b(c)}_{E_{\rm int}^{\rm unc}}
+E_{\rm def}. \tag{5}
$$

The uncorrected interaction energy still uses unequal bases. Adding and subtracting $E_A^{ab}(c)+E_B^{ab}(c)$ gives

$$
E_{\rm int}^{\rm unc}=E_{\rm int}-\delta,
$$

$$
\delta=\left[E_A^a(c)-E_A^{ab}(c)\right]+\left[E_B^b(c)-E_B^{ab}(c)\right]. \tag{6}
$$

This $\delta$ is the basis set superposition error. In Hartree–Fock theory (HF) it is non-negative, because adding functions to a variational calculation cannot raise the minimum energy. Inserting (6) into (5) and using (3) gives

$$
E_{\rm bind}=E_{\rm bind}^{\rm unc}+\delta. \tag{7}
$$

Every term in $\delta$ is at geometry $c$; the relaxed geometry $r$ does not occur. Counterpoise changes the basis of a fragment, whereas deformation changes its nuclear positions. In a complete basis the partner's functions add nothing, so $\delta$ vanishes. The brackets in (2) then become differences between two points on the complete-basis surface of one molecule, and they remain finite if the molecule has changed shape.

**The adduct worked through**

The structures were relaxed in HF with the 6-31G* basis, using five-component d functions and density fitting for the electron-repulsion integrals. The adduct was kept staggered with a threefold axis, and free BF₃ was kept planar. The B–N distance came out as 1.691 Å. On entering the adduct, BF₃ changes from a planar molecule with B–F bonds of 1.302 Å to a pyramid with bonds of 1.355 Å and an N–B–F angle of 103.6°. Planarity corresponds to 90°. Ammonia hardly changes: its N–H bonds go from 1.003 to 1.005 Å.

The deformation energies are 1.058 eV for BF₃ and 0.004 eV for NH₃, so

$$
E_{\rm bind}=-1.747+1.062=-0.685\ {\rm eV}.
$$

The third decimal is kept so that the sums can be followed; the level of theory does not deserve it. In other units the interaction energy is $-168.6$ kJ/mol and the binding energy $-66.1$ kJ/mol. The reported value exceeds the binding energy in magnitude by about 155% of the latter.

The superposition error is $\delta=0.217$ eV. The uncorrected energies are thus

$$
E_{\rm int}^{\rm unc}=-1.747-0.217=-1.964\ {\rm eV},
$$

$$
E_{\rm bind}^{\rm unc}=-0.685-0.217=-0.902\ {\rm eV}.
$$

The argument corrected an error of about 0.2 eV and left out a physical cost of about 1.1 eV.

The two reference states can also be reached by moving the molecules apart in one calculation of the whole system. With the shapes frozen, separation to 200 Å costs 1.964 eV. If the molecules end in their relaxed shapes, it costs 0.902 eV. The difference, 1.062 eV, is returned by relaxation, nearly all of it by BF₃. These costs match the uncorrected energies because, once the molecules are far apart, neither can make use of the other's basis functions.

The cost for BF₃ can be split along a chosen path. Bending it to the final angle at its isolated bond length costs 0.912 eV; then lengthening the bonds costs a further 0.146 eV. The total depends on the end points alone, but the split depends on the order of the two steps. Along this path bending is the larger part.

**Why a molecule pays this cost**

The deformation is worthwhile because it strengthens the interaction. A model with one deformation coordinate $q$, zero in the free molecule, shows the balance. Let the molecule have stiffness $k>0$, and let the interaction at fixed separation be linear in $q$:

$$
E_{\rm def}(q)=\tfrac12 kq^2,\qquad E_{\rm int}(q)=e_0-fq.
$$

The total is $e_0-fq+\tfrac12kq^2$. Its derivative, $-f+kq$, vanishes at $q_*=f/k$, and its second derivative $k$ is positive, so this is a minimum. There

$$
E_{\rm def}(q_*)=\frac{f^2}{2k},\qquad
E_{\rm int}(q_*)=e_0-\frac{f^2}{k},\qquad
E_{\rm bind}=e_0-\frac{f^2}{2k}. \tag{8}
$$

The interaction gains twice what the deformation costs. Half of the gain survives as binding; quoting $E_{\rm int}$ counts all of it.

Equation (8) also shows when the distinction is harmless. If $f^2/(2k)$ is small compared with $|E_{\rm bind}|$, because the molecule is stiff or the partner pulls weakly on its shape, then $E_{\rm int}$ is close to $E_{\rm bind}$. Ammonia is such a case here, with a cost of 0.004 eV. A free atom has no internal geometry and its deformation energy is zero.

For comparison, the relaxed, undeformed molecules were placed at the same B–N distance, 1.691 Å, and in the same orientation. Their uncorrected interaction energy is $+0.838$ eV: at this distance they repel. Deformation therefore improves the interaction by

$$
0.838-(-1.964)=2.802\ {\rm eV}
$$

at a cost of 1.062 eV. The ratio is 2.64, not the 2 of the model, so the linear and harmonic assumptions cannot both hold quantitatively for so large a change of shape. These numbers do not tell which of the two fails, or whether both do. Nor do they exclude a weakly bound arrangement of undeformed molecules at a larger distance, since the distance was held fixed.

**The interaction energy does not locate the structure**

The same balance appears in the forces. Let both energies in (5) vary with the geometry $g$ of the complex. Since the relaxed molecular energies in (4) are constants, a minimum of $E_{AB}^{ab}$ is a minimum of $E_{\rm bind}^{\rm unc}$. For any internal coordinate $q$ of a fragment, it follows that

$$
\frac{\partial E_{\rm int}^{\rm unc}}{\partial q}
=-\frac{\partial E_{\rm def}}{\partial q}. \tag{9}
$$

Energy differences for changes of $\pm0.02$ rad in the N–B–F angle give a slope of $+0.124$ eV per degree for $E_{\rm def}$ and $-0.124$ eV per degree for $E_{\rm int}^{\rm unc}$. At the relaxed structure, the interaction energy still falls as BF₃ bends further. Following it downhill from there would bend BF₃ too far; the slope alone does not show where, or whether, that descent would end.

Equation (9) belongs to the uncorrected surface, on which the adduct was relaxed. By (7), the slope of the corrected binding energy at that structure is $\partial\delta/\partial q$, which need not vanish. A structure relaxed on the counterpoise-corrected surface can therefore differ. The size of that shift was not computed, but the binding energy there still needs the deformation term.

**Basis and electron correlation**

The table repeats the energy budget at the same HF/6-31G* geometries. MP2 is second-order perturbation theory, which adds an estimate of the electron correlation missing from HF. All electrons are correlated here; freezing the cores changes the MP2/6-31G* entries by about 0.01 eV or less. Energies are in eV; each entry is rounded separately, so a sum may differ by one in the last digit.

| Level | $E_{\rm int}$ | $E_{\rm def}$ | $E_{\rm bind}$ | $\delta$ |
|---|---:|---:|---:|---:|
| HF/6-31G* | −1.747 | 1.062 | −0.685 | 0.217 |
| HF/6-311+G* | −1.819 | 1.066 | −0.754 | 0.147 |
| MP2/6-31G* | −1.585 | 0.821 | −0.764 | 0.407 |
| MP2/6-311+G* | −1.658 | 0.842 | −0.816 | 0.403 |

In HF, the larger basis lowers $\delta$ by about a third and leaves the deformation energy almost unchanged. In MP2, $\delta$ hardly falls between these two bases and is still about half of the corrected binding energy. The MP2 binding energy is therefore not converged with basis. In the cc-pVTZ basis, with frozen cores and the same geometries, $\delta$ falls to about 0.19 eV; the corrected MP2 binding energy is $-0.82$ eV and the uncorrected one $-1.00$ eV. In all four rows, however, the interaction energy is at least twice the binding energy in magnitude.

The MP2 deformation energy of ammonia is slightly negative, $-0.007$ eV in the larger basis. This does not contradict (2). The reference geometry was relaxed in HF, and a negative value shows that it is not the MP2 minimum. Relaxing the free molecules in MP2 would lower their reference energies. For the fixed complex geometry used here, the tabulated MP2 values of $E_{\rm def}$ are thus lower bounds on the deformation energy at that level and basis.

**Consequence for a gas mixture**

The stability claim requires a free energy. For $A+B\rightarrow AB$ in an ideal gas, with each species at partial pressure $p$, harmonic vibrations, and the internal vibrations of the two molecules taken as unchanged,

$$
\Delta G=E_{\rm bind}+\Delta G_{\rm ext}
+\sum_{i=1}^{6}\left[\frac{\hbar\omega_i}{2}
+k_BT\ln\left(1-e^{-\hbar\omega_i/k_BT}\right)\right]. \tag{10}
$$

The second term is the change in translational and rotational free energy. For a molecule of mass $m$, principal moments of inertia $I_j$ and rotational symmetry number $\sigma$,

$$
G_{\rm ext}=-k_BT\ln\left[
\left(\frac{2\pi mk_BT}{h^2}\right)^{3/2}\frac{k_BT}{p}\,
\frac{\sqrt\pi}{\sigma}\prod_{j=1}^3
\left(\frac{2I_jk_BT}{\hbar^2}\right)^{1/2}\right]. \tag{11}
$$

The factor $k_BT/p$ is the volume per molecule. The symmetry numbers are 6 for BF₃ and 3 for both NH₃ and the adduct.

The sum in (10) arises because two free nonlinear molecules have twelve translations and rotations, while the adduct has six. The other six become vibrations. They were estimated by displacing rigid NH₃ against rigid BF₃ and taking the curvature matrix $K$ from the energy changes. If $u_A,u_B$ are the rigid displacements and $M_A,M_B$ the corresponding inertia matrices, the restoring forces are opposite:

$$
M_B\ddot u_B=-K(u_B-u_A),\qquad M_A\ddot u_A=K(u_B-u_A).
$$

Multiplying each equation by its inverse inertia matrix and subtracting gives, for $s=u_B-u_A$,

$$
\ddot s=-(M_A^{-1}+M_B^{-1})K\,s,
$$

so the eigenvalues of $(M_A^{-1}+M_B^{-1})K$ are $\omega_i^2$. The zero-point energy of the six modes is 0.189 eV.

At 300 K and 1 Torr of each species, $\Delta G_{\rm ext}=0.617$ eV and the vibrational sum, zero-point energy included, is 0.155 eV. The HF/6-31G* binding energy then gives

$$
\Delta G\approx-0.685+0.617+0.155\approx+0.09\ {\rm eV}.
$$

Putting $E_{\rm int}$ in its place gives $-0.98$ eV. The sign changes: in this model, formation of the adduct is unfavourable under these conditions, while the argument finds it strongly favourable. Solving $\Delta G=0$ numerically at 1 Torr gives about 260 K with the binding energy and about 770 K with the interaction energy.

Neither temperature is a process prediction. With the MP2/6-311+G* binding energy and the same thermal terms, the balance moves to about 320 K, so even the sign at 300 K depends on the electronic level. The corrected and uncorrected MP2/cc-pVTZ binding energies give about 320 K and 410 K. Changes in the internal vibrations of BF₃ and NH₃, and anharmonic motion, are left out. Using all harmonic modes of the three species in HF/6-31G* lowers the vibrational term at 300 K from 0.155 to about 0.13 eV, gives $\Delta G\approx+0.06$ eV, and raises the balance temperatures by 10 to 20 K. The anharmonic part was not computed, and with so small a margin it could affect the sign at 300 K. The ideal-gas assumption is also broken in practice, because the real adduct is a solid at room temperature. Where the solid is more stable than adduct vapour at 1 Torr, condensation favours association and raises the balance temperature; the size of that shift was not computed. What the comparison establishes is the effect of using the wrong energy with all else held fixed: about 500 K in this model.

**Recommended correction**

The value $-1.747$ eV should be retained under the name "interaction energy at the complex geometry". It is useful for asking how strongly the deformed fragments attract. The binding energy at the same level is $-0.685$ eV, and the stability claim should be withdrawn, because the energy it rests on is not the energy of dissociation. This does not show that the adduct is unstable at room temperature; deciding that needs a better converged binding energy.

Equation (3) takes the relaxed ground-state molecules as the dissociation products. If a molecule has several conformers, $r$ must be the one named as the product, normally the lowest. If dissociation leads to other fragments or to another electronic state, the reference energies must be those of the actual products.
